# Trap-Filled-Limit Voltage of a Thin Interconnect Dielectric: verification in Python

```python
"""Trap-filled-limit voltage of a thin insulating film.
Result under test: V_TFL = e N d^2 / (2 k eps0), where
N = density of traps (neutral empty, charge -e filled), d = thickness,
k = relative permittivity. All traps are filled, free charge is neglected,
and the field is zero at the cathode (x = 0); the anode is at x = d.
Scaled drift model: w = field/(e N d/eps), s = x/d, v = V/V_TFL,
j = J eps/(e^2 N^2 mobility d), theta = n1/N, with trapped density
N n/(n + n1) for free density n.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e = const.e
thickness = 20e-9
permittivity_rel = 3.0
trap_density = 1e18 * 1e6
eps = permittivity_rel * const.epsilon_0
MV_CM = 1e8                       # V/m in one MV/cm

v_tfl = e * trap_density * thickness**2 / (2 * eps)
anode_field = e * trap_density * thickness / eps
sheet_charge = e * trap_density * thickness
capacitance = eps / thickness

# Poisson equation by finite differences, potentials fixed at both contacts
cells = 4000
x = np.linspace(0, thickness, cells + 1)
h = x[1] - x[0]


def potential(voltage, filled=None):
    """Electrostatic potential for filled traps of charge -e."""
    if filled is None:
        filled = np.ones(cells + 1)
    rhs = e * trap_density * filled[1:-1] / eps * h**2
    rhs[-1] -= voltage
    bands = np.ones((3, cells - 1))
    bands[1] = -2.0
    inner = solve_banded((1, 1), bands, rhs)
    return np.concatenate(([0.0], inner, [voltage]))


def cathode_slope(voltage, filled=None):
    p = potential(voltage, filled)
    return (-3 * p[0] + 4 * p[1] - p[2]) / (2 * h)


v_poisson = brentq(cathode_slope, 0.0, 10.0)
assert abs(v_poisson / v_tfl - 1) < 1e-5
p = potential(v_poisson)
slope_anode = (3 * p[-1] - 4 * p[-2] + p[-3]) / (2 * h)
assert abs(slope_anode / anode_field - 1) < 1e-5
assert abs(sheet_charge / (2 * capacitance) / v_poisson - 1) < 1e-5
assert abs(v_poisson - 1.2) < 0.05

# Extra voltage when the cathode field is not zero
cathode_field = 1.0 * MV_CM
v_blocked = brentq(lambda u: cathode_slope(u) - cathode_field, 0, 20)
extra_voltage = cathode_field * thickness
assert abs(v_blocked - v_tfl - extra_voltage) < 1e-4

# Current-voltage curve of the drift model with traps
w = np.logspace(-14, 3, 20001)
log_w = np.log(w)


def scaled_voltage(j, theta):
    ds_dw = 1 / (j / w + j / (j + theta * w))
    s = cumulative_trapezoid(ds_dw * w, log_w, initial=0)
    moment = cumulative_trapezoid(ds_dw * w**2, log_w, initial=0)
    return 2 * np.interp(1.0, s, moment)


theta_test = 1e-6
low_j, high_j = 1e-11, 1e4
low_law = np.sqrt(32 * low_j / (9 * theta_test))
high_law = np.sqrt(32 * high_j / 9)
assert abs(scaled_voltage(low_j, theta_test) / low_law - 1) < 0.01
assert abs(scaled_voltage(high_j, theta_test) / high_law - 1) < 0.03

currents = np.logspace(-9, 2, 600)
steepest = {}
for theta in (1e-4, theta_test):
    volts = np.array([scaled_voltage(j, theta) for j in currents])
    assert np.all(np.diff(volts) > 0)
    slope = np.gradient(np.log(currents), np.log(volts))
    top = np.argmax(slope)
    steepest[theta] = (volts[top], slope[top])
assert abs(steepest[1e-4][0] - 1) < 0.03
assert abs(steepest[theta_test][0] - 1) < 0.01
assert steepest[theta_test][1] > steepest[1e-4][1] > 10
log_j = np.interp([0.9, 1.1], volts, np.log(currents))
current_jump = np.exp(log_j[1] - log_j[0])
assert current_jump > 1000

# Internal barrier below V_TFL for filled traps, and where it equals kT
# (free charge and image force neglected)
temperature = 105 + const.zero_Celsius
kt = const.k * temperature / e    # eV, also thermal voltage in V
barrier_zero_bias = v_tfl / 4
assert abs(-potential(0.0).min() - barrier_zero_bias) < 1e-5
v_one_kt = v_tfl * (1 - 2 * np.sqrt(kt / v_tfl))
p = potential(v_one_kt)
assert abs(-p.min() - kt) < 1e-5
barrier_place = (1 - v_one_kt / v_tfl) / 2
assert abs(x[np.argmin(p)] / thickness - barrier_place) < 1e-3

# Equilibrium filling from the cathode contact (rough energies in eV)
trap_depth, low_barrier, high_barrier = 1.0, 0.3, 2.0
gap_top = (low_barrier + barrier_zero_bias - trap_depth) / kt
empty_at_top = 1 / (1 + np.exp(-gap_top))
filled_blocking = 1 / (1 + np.exp((high_barrier - trap_depth) / kt))

# Traps near the anode emptied by tunnelling within the waiting time.
# This needs trap levels above the anode's Fermi level, so it applies to the
# high contact barrier only; with the low one these traps stay filled.
# The thinning of the tunnel barrier by the field is neglected, and so is the
# loss from traps near the cathode, which also empty with the high barrier.
attempt_time, waiting_time = 1e-13, 1.0
kappa = np.sqrt(2 * const.m_e * trap_depth * e) / const.hbar
depth = np.log(waiting_time / attempt_time) / (2 * kappa)
loss = (depth / thickness)**2
filled = (x < thickness - depth).astype(float)
v_partial = brentq(lambda u: cathode_slope(u, filled), 0, 10)
assert abs(v_partial - v_tfl * (1 - loss)) < 5e-4

# Poole-Frenkel lowering at the anode: upper bound on trap emptying
lowering = np.sqrt(e * anode_field / (np.pi * eps))
thermal = 2 * np.pi * const.m_e * const.k * temperature
band_density = 2 * (thermal / const.h**2)**1.5
theta_zero = band_density / trap_density * np.exp(-trap_depth / kt)
theta_anode = theta_zero * np.exp(lowering / kt)
# The lowering is the drop of the summit of a Coulomb well in the field
r = np.linspace(0.2e-9, 10e-9, 200001)
summit = np.max(-e / (4 * np.pi * eps * r) - anode_field * r)
assert abs(-summit - lowering) < 1e-5

# Scatter of the local voltage: random sheets in columns of area d^2.
# Each trap's field is confined to its own column, which overstates the scatter.
traps_per_column = trap_density * thickness**3
scatter = 2 / np.sqrt(3 * traps_per_column)
rng = np.random.default_rng(7)
columns = 200000
counts = rng.poisson(traps_per_column, columns)
owner = np.repeat(np.arange(columns), counts)
distance = rng.uniform(0, thickness, counts.sum())
sums = np.bincount(owner, weights=distance, minlength=columns)
local_v = e * sums / (eps * thickness**2)
assert abs(local_v.mean() / v_tfl - 1) < 0.01
assert abs(local_v.std() / local_v.mean() / scatter - 1) < 0.02

breakdown = 5.0 * MV_CM           # rough typical value
mean_field = v_tfl / thickness
spacing = trap_density**(-1 / 3)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Thickness", thickness * 1e9, "nm")
show("Relative permittivity", permittivity_rel)
show("Trap density", trap_density * 1e-6, "cm^-3")
show("Elementary charge", e, "C")
show("Vacuum permittivity", const.epsilon_0, "F/m")
show("Film permittivity", eps, "F/m")
show("Trap density in SI", trap_density, "m^-3")
show("Thickness squared", thickness**2, "m^2")
show("Numerator e N d^2", e * trap_density * thickness**2, "C/m")
show("Denominator 2 k eps0", 2 * eps, "F/m")
show("V_TFL from formula", v_tfl, "V")
show("V_TFL from Poisson solution", v_poisson, "V")
show("Trapped sheet charge", sheet_charge * 100, "uC/cm2")
show("Capacitance per area", capacitance * 100, "uF/cm2")
show("Mean field at V_TFL", mean_field / MV_CM, "MV/cm")
show("Anode field at V_TFL", anode_field / MV_CM, "MV/cm")
show("Rough breakdown field", breakdown / MV_CM, "MV/cm")
show("Anode field / breakdown field", anode_field / breakdown)
for theta, (place, steep) in steepest.items():
    show(f"theta {theta:.0e}: steepest grid point at V/V_TFL", place)
    show(f"theta {theta:.0e}: largest dlnJ/dlnV", steep, digits=3)
show("J(1.1 V_TFL)/J(0.9 V_TFL), theta 1e-06", current_jump, digits=2)
show("Temperature", temperature, "K")
show("Thermal energy kT", kt, "eV")
show("Filled-trap barrier at zero bias", barrier_zero_bias, "eV")
show("That barrier / kT", barrier_zero_bias / kt, digits=3)
show("Voltage where barrier is one kT, no image force", v_one_kt, "V", 3)
show("Place x/d of that barrier", barrier_place, digits=3)
show("Rough trap depth", trap_depth, "eV")
show("Injecting contact barrier", low_barrier, "eV")
show("Empty fraction at barrier top, zero bias", empty_at_top, digits=2)
show("Blocking contact barrier", high_barrier, "eV")
show("Filled fraction at blocking cathode", filled_blocking, digits=2)
show("Example of a nonzero cathode field", cathode_field / MV_CM, "MV/cm")
show("Extra voltage from that field", extra_voltage, "V")
show("Tunnelling attempt time", attempt_time, "s")
show("Waiting time", waiting_time, "s")
show("Depth emptied at anode, high barrier", depth * 1e9, "nm", 3)
show("Voltage loss from emptied layer", 100 * loss, "%", 2)
show("Poole-Frenkel lowering at anode", lowering, "eV", 3)
show("theta without lowering", theta_zero, digits=2)
show("theta at anode, upper bound", theta_anode, digits=2)
show("Mean trap spacing", spacing * 1e9, "nm")
show("Traps in a column of area d^2", traps_per_column)
show("Relative local scatter of V, column model", 100 * scatter, "%", 3)
show("Local scatter of V, column model", scatter * v_tfl, "V", 2)
print("OK")
```

Running it gives:

```
Thickness: 20 nm
Relative permittivity: 3
Trap density: 1e+18 cm^-3
Elementary charge: 1.602e-19 C
Vacuum permittivity: 8.854e-12 F/m
Film permittivity: 2.656e-11 F/m
Trap density in SI: 1e+24 m^-3
Thickness squared: 4e-16 m^2
Numerator e N d^2: 6.409e-11 C/m
Denominator 2 k eps0: 5.313e-11 F/m
V_TFL from formula: 1.206 V
V_TFL from Poisson solution: 1.206 V
Trapped sheet charge: 0.3204 uC/cm2
Capacitance per area: 0.1328 uF/cm2
Mean field at V_TFL: 0.6032 MV/cm
Anode field at V_TFL: 1.206 MV/cm
Rough breakdown field: 5 MV/cm
Anode field / breakdown field: 0.2413
theta 1e-04: steepest grid point at V/V_TFL: 1.007
theta 1e-04: largest dlnJ/dlnV: 30.7
theta 1e-06: steepest grid point at V/V_TFL: 1.001
theta 1e-06: largest dlnJ/dlnV: 237
J(1.1 V_TFL)/J(0.9 V_TFL), theta 1e-06: 5.5e+03
Temperature: 378.1 K
Thermal energy kT: 0.03259 eV
Filled-trap barrier at zero bias: 0.3016 eV
That barrier / kT: 9.25
Voltage where barrier is one kT, no image force: 0.81 V
Place x/d of that barrier: 0.164
Rough trap depth: 1 eV
Injecting contact barrier: 0.3 eV
Empty fraction at barrier top, zero bias: 4.9e-06
Blocking contact barrier: 2 eV
Filled fraction at blocking cathode: 4.7e-14
Example of a nonzero cathode field: 1 MV/cm
Extra voltage from that field: 2 V
Tunnelling attempt time: 1e-13 s
Waiting time: 1 s
Depth emptied at anode, high barrier: 2.92 nm
Voltage loss from emptied layer: 2.1 %
Poole-Frenkel lowering at anode: 0.481 eV
theta without lowering: 1.7e-12
theta at anode, upper bound: 4.3e-06
Mean trap spacing: 10 nm
Traps in a column of area d^2: 8
Relative local scatter of V, column model: 40.8 %
Local scatter of V, column model: 0.49 V
OK
```
